# Changing the Dependent Component in a Ternary Diffusivity Matrix: a numerical check

```python
# Result under test: at constant molar volume, replacing the dependent component
# of a ternary alloy changes its interdiffusion matrix D into A D A^-1, so the
# eigenvalues stay the same. The same holds for unequal partial molar volumes
# if fluxes and concentration gradients obey the same volume constraint.
# Components: 0 = Cr, 1 = Al, 2 = Ni. J = flux, g = concentration gradient,
# V = partial molar volumes, x = mole fractions, "dep" = dependent component.
# Diffusivities are in 1e-10 cm^2/s unless a name says otherwise.
import numpy as np
import sympy as sp
from scipy.special import erf
from scipy.constants import k as boltzmann, e as charge

names = ["Cr", "Al", "Ni"]
equal = np.ones(3)
V = np.array([7.2, 7.6, 6.6])          # rough values, cm^3/mol
x = np.array([0.10, 0.06, 0.84])
D_Ni = np.array([[0.6, 0.4], [0.3, 1.2]])


def others(dep):
    return [i for i in range(3) if i != dep]


def probe_matrix(flux, weights, dep):
    """Apply unit gradients one at a time and read the two independent fluxes."""
    free = others(dep)
    result = np.empty((2, 2))
    for column, j in enumerate(free):
        g = np.zeros(3)
        g[j] = 1.0
        g[dep] = -weights[j] / weights[dep]
        result[:, column] = -flux(g)[free]
    return result


def change_matrix(weights, dep):
    full = np.array([[1, 0], [0, 1],
                     [-weights[0] / weights[2], -weights[1] / weights[2]]])
    return full[others(dep)]


def eigenvalues(matrix):
    values = np.linalg.eigvals(matrix)
    assert np.max(np.abs(np.imag(values))) < 1e-12
    return np.sort(np.real(values))


# Symbolic elimination with general partial molar volumes.
d11, d12, d21, d22 = sp.symbols("d11 d12 d21 d22")
vs = sp.symbols("v1:4", positive=True)
gs = sp.symbols("g1:4")
closed = {
    0: sp.Matrix([[d22 - d21, -d21], [d11 + d21 - d12 - d22, d11 + d21]]),
    1: sp.Matrix([[d11 - d12, -d12], [d12 + d22 - d11 - d21, d12 + d22]])}
for dep in (0, 1):
    free = others(dep)
    j1 = -(d11 * gs[0] + d12 * gs[1])
    j2 = -(d21 * gs[0] + d22 * gs[1])
    j3 = -(vs[0] * j1 + vs[1] * j2) / vs[2]
    slaved = sp.solve(sum(v * g for v, g in zip(vs, gs)), gs[dep])[0]
    js = [sp.expand(j.subs(gs[dep], slaved)) for j in (j1, j2, j3)]
    derived = -sp.Matrix([js[i] for i in free]).jacobian([gs[i] for i in free])
    assert sp.simplify(derived.trace() - d11 - d22) == 0
    assert sp.simplify(derived.det() - d11 * d22 + d12 * d21) == 0
    at_equal = derived.subs({v: 1 for v in vs})
    assert (at_equal - closed[dep]).applyfunc(sp.simplify) == sp.zeros(2, 2)

# Independent transport model: ideal solution, three tracer diffusivities,
# lattice-frame fluxes moved into the volume-fixed frame.
tracer = np.array([0.5, 1.7, 0.3])
for volumes in (equal, V):
    conc = x / (x @ volumes)

    def tracer_flux(g):
        lattice = -tracer * (g - x * g.sum())
        return lattice - conc * (volumes @ lattice)

    base = probe_matrix(tracer_flux, volumes, 2)
    for dep in (0, 1):
        A = change_matrix(volumes, dep)
        found = probe_matrix(tracer_flux, volumes, dep)
        assert np.allclose(found, A @ base @ np.linalg.inv(A), atol=1e-12)
        assert np.allclose(eigenvalues(found), eigenvalues(base), atol=1e-12)


# The alloy example, with equal or unequal partial molar volumes.
def alloy_flux(g, weights):
    first = -D_Ni @ g[:2]
    return np.append(first, -(weights[:2] @ first) / weights[2])


matrices = [probe_matrix(lambda g: alloy_flux(g, equal), equal, dep)
            for dep in range(3)]
lam = eigenvalues(D_Ni)
directions = []
for dep, matrix in enumerate(matrices):
    assert np.allclose(eigenvalues(matrix), lam, atol=1e-12)
    values, vectors = np.linalg.eig(matrix)
    rays = []
    for index in np.argsort(values):
        ray = np.zeros(3)
        ray[others(dep)] = vectors[:, index]
        ray[dep] = -ray.sum()
        rays.append(ray / ray[1])
    directions.append(np.array(rays))
assert np.allclose(directions[0], directions[2], atol=1e-10)
assert np.allclose(directions[1], directions[2], atol=1e-10)

# Unequal volumes: consistent frame, mixed frame, and mole-fraction gradients.
volume_matrices = [probe_matrix(lambda g: alloy_flux(g, V), V, dep)
                   for dep in range(3)]
element_error = max(np.max(np.abs(a - b))
                    for a, b in zip(volume_matrices, matrices))


def number_flux(g):
    J = alloy_flux(g, V)
    return J - x * J.sum()


def fraction_flux(s):
    # s is total concentration times the mole-fraction gradient
    g = s - x * (V @ s) / (V @ x)
    return number_flux(g)


mixed = [probe_matrix(number_flux, V, dep) for dep in range(3)]
mixed_eigs = [eigenvalues(matrix) for matrix in mixed]
det_ratio = np.linalg.det(mixed[0]) / np.linalg.det(mixed[2])
assert abs(det_ratio - V[2] / V[0]) < 1e-12
assert np.max(np.abs(mixed_eigs[0] - mixed_eigs[2])) > 1e-3
for dep in range(3):
    assert np.allclose(eigenvalues(volume_matrices[dep]), lam, atol=1e-12)
    cured = probe_matrix(fraction_flux, equal, dep)
    assert np.allclose(eigenvalues(cured), lam, atol=1e-12)

# Diffusion couple: distances in um, time in s.
to_um2_s = 1e-10 * 1e8
hours = 100.0
time = hours * 3600
dx, dt, cells = 2.0, 50.0, 500
z = (np.arange(cells) + 0.5) * dx - cells * dx / 2
left = np.array([0.10, 0.04, 0.86])
right = np.array([0.10, 0.08, 0.82])


def simulate(start, end, matrix_at):
    u = np.where(z < 0, start[:, None], end[:, None])
    for _ in range(round(time / dt)):
        (a, b), (c, d) = matrix_at((u[:, 1:] + u[:, :-1]) / 2)
        s = np.diff(u, axis=1) * to_um2_s / dx
        J = -np.array([a * s[0] + b * s[1], c * s[0] + d * s[1]])
        u[:, 1:-1] -= dt / dx * np.diff(J, axis=1)
        u[:, 0] -= dt / dx * J[:, 0]
        u[:, -1] += dt / dx * J[:, -1]
    return u


values, E = np.linalg.eig(D_Ni)
amplitudes = np.linalg.solve(E, (right - left)[:2] / 2)
waves = erf(z / (2 * np.sqrt(values[:, None] * to_um2_s * time)))
analytic = (left + right)[:2, None] / 2 + E @ (amplitudes[:, None] * waves)
al_ni = simulate(left[1:], right[1:], lambda u: matrices[0])
numeric = np.array([1 - al_ni.sum(axis=0), al_ni[0]])
profile_error = np.max(np.abs(numeric - analytic))
assert profile_error < 5e-6            # grid and time-step error

# Without the Cr-Al cross coefficient, Cr must stay flat.
uncoupled = simulate(left[:2], right[:2],
                     lambda u: np.array([[0.6, 0.0], [0.3, 1.2]]))
assert np.max(np.abs(uncoupled[0] - left[0])) < 1e-12
excursion = np.max(np.abs(analytic[0] - left[0]))
assert excursion > 100 * profile_error

# Neglected composition dependence: common exponential factor with a rough
# slope, and cross coefficients proportional to the diffusing component.
slope = 10.0


def variable_matrix(u):
    factor = np.exp(slope * (u[1] - x[1]))
    return ((D_Ni[0, 0] * factor, D_Ni[0, 1] * factor * u[0] / x[0]),
            (D_Ni[1, 0] * factor * u[1] / x[1], D_Ni[1, 1] * factor))


varied = simulate(left[:2], right[:2], variable_matrix)
variation = np.max(np.abs(varied - analytic), axis=1)
end_eigs = [eigenvalues(np.array(variable_matrix(side[:2])))
            for side in (left, right)]

# Neglected furnace error, with a rough activation energy.
T, dT, activation = 1373.0, 10.0, 2.8
heat_factor = np.exp(activation * charge / boltzmann * (1 / T - 1 / (T + dT)))

print("Diffusivity unit U = 1e-10 cm^2/s")
print(f"Temperature: {T:.0f} K; anneal: {hours:.0f} h")
print("Mean Cr, Al, Ni (at%):", np.round(100 * x, 2))
print("Left Cr, Al, Ni (at%):", np.round(100 * left, 2))
print("Right Cr, Al, Ni (at%):", np.round(100 * right, 2))
for dep in (2, 1, 0):
    labels = ", ".join(names[i] for i in others(dep))
    print(f"{names[dep]} dependent, order ({labels}), U:")
    for row in matrices[dep]:
        print(f"  {row[0]:8.4f} {row[1]:8.4f}")
    ev = eigenvalues(matrices[dep])
    print(f"  eigenvalues: {ev[0]:.6f}, {ev[1]:.6f} U")
print(f"Trace: {np.trace(D_Ni):.4f} U")
print(f"Determinant: {np.linalg.det(D_Ni):.4f} U^2")
for label, ray in zip(("Slow", "Fast"), directions[2]):
    print(f"{label} direction Cr:Al:Ni = "
          f"{ray[0]:.4f} : {ray[1]:.4f} : {ray[2]:.4f}")
lengths = 2 * np.sqrt(lam * to_um2_s * time)
print(f"Lengths 2 sqrt(lambda t): {lengths[0]:.1f}, {lengths[1]:.1f} um")
peak = np.argmax(analytic[0])
trough = np.argmin(analytic[0])
print(f"Cr maximum: {100*analytic[0, peak]:.3f} at% at {z[peak]:.0f} um")
print(f"Cr minimum: {100*analytic[0, trough]:.3f} at% at {z[trough]:.0f} um")
print(f"Largest Cr excursion: {100*excursion:.3f} at%")
print(f"Profile test, largest difference: {100*profile_error:.1e} at%")
print("Rough V of Cr, Al, Ni (cm^3/mol):", V)
print(f"Largest element change from unequal V: {element_error:.4f} U")
print("Mixed-frame eigenvalues with unequal V:")
for dep in (2, 1, 0):
    print(f"  {names[dep]} dependent: {mixed_eigs[dep][0]:.4f}, "
          f"{mixed_eigs[dep][1]:.4f} U")
print(f"Mixed determinant ratio, Cr/Ni dependent: {det_ratio:.4f}")
print(f"Rough slope d ln D/dx_Al: {slope:.1f}")
for label, ev in zip(("left", "right"), end_eigs):
    print(f"Variable-D eigenvalues, {label}: {ev[0]:.4f}, {ev[1]:.4f} U")
print(f"Variable-D profile change, Cr: {100*variation[0]:.3f} at%")
print(f"Variable-D profile change, Al: {100*variation[1]:.3f} at%")
print(f"Rough activation energy: {activation:.1f} eV")
print(f"D factor for +{dT:.0f} K: {heat_factor:.4f}")
print(f"Length factor for +{dT:.0f} K: {np.sqrt(heat_factor):.4f}")
print("PASS")
```

It prints:

```
Diffusivity unit U = 1e-10 cm^2/s
Temperature: 1373 K; anneal: 100 h
Mean Cr, Al, Ni (at%): [10.  6. 84.]
Left Cr, Al, Ni (at%): [10.  4. 86.]
Right Cr, Al, Ni (at%): [10.  8. 82.]
Ni dependent, order (Cr, Al), U:
    0.6000   0.4000
    0.3000   1.2000
  eigenvalues: 0.441742, 1.358258 U
Al dependent, order (Cr, Ni), U:
    0.2000  -0.4000
    0.7000   1.6000
  eigenvalues: 0.441742, 1.358258 U
Cr dependent, order (Al, Ni), U:
    0.9000  -0.3000
   -0.7000   0.9000
  eigenvalues: 0.441742, 1.358258 U
Trace: 1.8000 U
Determinant: 0.6000 U^2
Slow direction Cr:Al:Ni = -2.5275 : 1.0000 : 1.5275
Fast direction Cr:Al:Ni = 0.5275 : 1.0000 : -1.5275
Lengths 2 sqrt(lambda t): 79.8, 139.9 um
Cr maximum: 10.231 at% at -73 um
Cr minimum: 9.769 at% at 73 um
Largest Cr excursion: 0.231 at%
Profile test, largest difference: 5.0e-05 at%
Rough V of Cr, Al, Ni (cm^3/mol): [7.2 7.6 6.6]
Largest element change from unequal V: 0.0626 U
Mixed-frame eigenvalues with unequal V:
  Ni dependent: 0.4425, 1.3806 U
  Al dependent: 0.4492, 1.1809 U
  Cr dependent: 0.4313, 1.2985 U
Mixed determinant ratio, Cr/Ni dependent: 0.9167
Rough slope d ln D/dx_Al: 10.0
Variable-D eigenvalues, left: 0.3993, 1.0744 U
Variable-D eigenvalues, right: 0.4886, 1.7100 U
Variable-D profile change, Cr: 0.018 at%
Variable-D profile change, Al: 0.076 at%
Rough activation energy: 2.8 eV
D factor for +10 K: 1.1866
Length factor for +10 K: 1.0893
PASS
```
